# Perfect heat transmission through an evanescent channel between identical plates: a numerical check

```python
# RESULT UNDER TEST
# Two identical local absorbing half-spaces (permittivity eps, Im eps > 0) face
# each other across a vacuum gap d. In the electrostatic limit the evanescent
# channel of in-plane wave number k has heat transmission
#     T = 4 (Im r)^2 exp(-2kd) / |1 - r^2 exp(-2kd)|^2,  r = (eps-1)/(eps+1),
# and T = 1 exactly when |r| = exp(kd).
# Symbols: kd = k times d; theta = phase of r; energies in meV; gap in nm.
# Independent road: fluctuating polarization sheets in the volume of plate 1,
# boundary matching, and Joule heat integrated over the volume of plate 2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence

NODES, WEIGHTS = np.polynomial.laguerre.laggauss(8)


def reflection(eps):
    return (eps - 1) / (eps + 1)


def transmission_formula(r1, r2, kd):
    damp = np.exp(-2 * kd)
    return 4 * r1.imag * r2.imag * damp / abs(1 - r1 * r2 * damp) ** 2


def line_shape(r, kd):
    s2 = np.sin(np.angle(r)) ** 2
    return s2 / (s2 + np.sinh(kd - np.log(abs(r))) ** 2)


def transmission_from_sources(eps1, eps2, kd):
    """Gaussian units, lengths in 1/k. Polarization noise in plate 1 has strength
    Im(eps1)/(4 pi); plate 2 dissipates in proportion to Im(eps2)/(4 pi)."""
    e = np.exp(-kd)
    # unknowns: returned wave in plate 1, two gap waves, wave in plate 2
    matching = np.array([[1, -1, -e, 0],
                         [eps1, 1, -e, 0],
                         [0, e, 1, -1],
                         [0, -e, 1, eps2]], dtype=complex)
    depth = NODES / 2
    source = 2 * np.pi / eps1 * np.exp(-depth)
    rhs = np.zeros((4, len(depth)), dtype=complex)
    rhs[0] = -source
    rhs[1] = eps1 * source
    wave2 = np.linalg.solve(matching, rhs)[3]
    # in-plane and normal dipoles give equal potentials up to a phase
    source_sum = 2 * np.sum(WEIGHTS * np.exp(NODES) * abs(wave2) ** 2) / 2
    # |E|^2 = 2 k^2 |phi|^2 integrated over the depth of plate 2
    field_sum = np.sum(WEIGHTS * np.exp(NODES) * 2 * np.exp(-2 * depth)) / 2
    return 4 * eps1.imag * eps2.imag / (4 * np.pi) ** 2 * source_sum * field_sum


# --- transmission formula, line shape and position of the perfect channel ---
rng = np.random.default_rng(7)
for _ in range(40):
    ea = complex(rng.uniform(-5, 5), rng.uniform(0.05, 2))
    eb = complex(rng.uniform(-5, 5), rng.uniform(0.05, 2))
    x = rng.uniform(0.05, 4)
    direct = transmission_from_sources(ea, eb, x)
    assert np.isclose(direct, transmission_formula(reflection(ea), reflection(eb), x),
                      rtol=1e-8)
    same = transmission_from_sources(ea, ea, x)
    assert np.isclose(same, line_shape(reflection(ea), x), rtol=1e-8)
    assert same <= 1 + 1e-10

for _ in range(15):
    ea = complex(rng.uniform(-4, -0.3), rng.uniform(0.05, 1))
    best = minimize_scalar(lambda x: -transmission_from_sources(ea, ea, x),
                           bounds=(1e-3, 8), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.x - np.log(abs(reflection(ea)))) < 1e-5
    assert abs(-best.fun - 1) < 1e-8

# positive real permittivity: no perfect channel at any k
for ea in (2 + 0.5j, 0.5 + 0.5j, 5 + 2j):
    assert abs(reflection(ea)) < 1
    assert max(transmission_from_sources(ea, ea, x)
               for x in np.linspace(1e-3, 6, 300)) < 0.9

# unequal plates: magnitude alone is not enough, the phase must match too
ra = reflection(-2 + 0.4j)
x = 1.2
rb = np.exp(2 * x) / np.conj(ra)
rc = abs(rb) * np.exp(1j * (np.angle(rb) + 0.8))
eb, ec = (1 + rb) / (1 - rb), (1 + rc) / (1 - rc)
assert eb.imag > 0 and ec.imag > 0
assert abs(transmission_from_sources(-2 + 0.4j, eb, x) - 1) < 1e-9
assert transmission_from_sources(-2 + 0.4j, ec, x) < 0.95

# --- worked example: rough values typical of cubic silicon carbide ---
eps_inf, e_to, e_lo, damping = 6.5, 99.0, 120.0, 0.6
gap_nm, energy, t_hot, t_cold = 20.0, 117.0, 400.0, 300.0


def permittivity(en, gamma=damping):
    return eps_inf * (1 + (e_lo**2 - e_to**2) / (e_to**2 - en**2 - 1j * gamma * en))


eps = permittivity(energy)
r = reflection(eps)
kd_star = np.log(abs(r))
k_star = kd_star / gap_nm
half_width = np.arcsinh(np.sin(np.angle(r)))
low = brentq(lambda x: transmission_from_sources(eps, eps, x) - 0.5, 0.01, kd_star)
high = brentq(lambda x: transmission_from_sources(eps, eps, x) - 0.5, kd_star, 9)
assert abs(high - kd_star - half_width) < 1e-8
assert abs(kd_star - low - half_width) < 1e-8

# less loss: narrower peak, same height
eps_low = complex(eps.real, eps.imag / 10)
r_low = reflection(eps_low)
width_low = np.arcsinh(np.sin(np.angle(r_low)))
assert abs(transmission_from_sources(eps_low, eps_low, np.log(abs(r_low))) - 1) < 1e-8
assert width_low < half_width / 3

# --- perfect frequencies at fixed k ---
top = minimize_scalar(lambda en: -abs(reflection(permittivity(en))),
                      bounds=(112, 119.5), method="bounded", options={"xatol": 1e-9})
e_top, r_top = top.x, -top.fun
kd_fixed = 1.5


def size_excess(en):
    return np.log(abs(reflection(permittivity(en)))) - kd_fixed


def source_t(en, kd):
    return transmission_from_sources(permittivity(en), permittivity(en), kd)


perfect = [brentq(size_excess, 105, e_top), brentq(size_excess, e_top, 119.9)]
for root, limits in zip(perfect, ((112, e_top), (e_top, 119.9))):
    peak = minimize_scalar(lambda en: -source_t(en, kd_fixed), bounds=limits,
                           method="bounded", options={"xatol": 1e-9})
    assert abs(peak.x - root) < 1e-4 and abs(-peak.fun - 1) < 1e-8
between = source_t(e_top, kd_fixed)
assert between < 0.99
kd_beyond = np.log(r_top) + 0.5
best_beyond = max(source_t(en, kd_beyond) for en in np.linspace(100, 125, 2501))
assert best_beyond < 0.95


# --- sum over channels and total heat flux ---
def channel_integral(refl):
    return refl.imag / (2 * refl.real) * spence(1 - refl**2).imag


direct_integral = quad(lambda x: x * transmission_from_sources(eps, eps, x), 0, 30,
                       points=[kd_star], limit=200)[0]
assert np.isclose(direct_integral, channel_integral(r), rtol=1e-6)

mev = 1e-3 * const.e
grid = np.linspace(0.01, 1000, 100001)
omega = grid * mev / const.hbar


def occupation(temp):
    return 1 / np.expm1(grid * mev / (const.k * temp))


net_energy = grid * mev * (occupation(t_hot) - occupation(t_cold))
gap = gap_nm * 1e-9
spectrum = net_energy * channel_integral(reflection(permittivity(grid)))
spectrum = spectrum / (4 * np.pi**2 * gap**2)
flux = np.trapezoid(spectrum, omega) if hasattr(np, "trapezoid") else np.trapz(spectrum, omega)
coarse = np.sum((spectrum[::2][1:] + spectrum[::2][:-1]) / 2 * np.diff(omega[::2]))
assert np.isclose(flux, coarse, rtol=1e-3)
band = (grid > e_to) & (grid < e_lo)
band_share = np.sum(spectrum[band]) / np.sum(spectrum)

# same channel counting with two polarizations and k < omega/c: black bodies
black_spec = net_energy / (2 * np.pi) * 2 * (omega / const.c) ** 2 / (4 * np.pi)
black_sum = np.sum((black_spec[1:] + black_spec[:-1]) / 2 * np.diff(omega))
black = const.Stefan_Boltzmann * (t_hot**4 - t_cold**4)
assert np.isclose(black_sum, black, rtol=1e-4)

# --- sizes of neglected effects ---
# retardation: reflection of the magnetic field by matching H and H'/eps
k0 = energy * mev / const.hbar / const.c * 1e-9
kap0 = np.sqrt(k_star**2 - k0**2)
kap = np.sqrt(k_star**2 - eps * k0**2)
r_ret = np.linalg.solve(np.array([[1, -1], [kap0, kap / eps]]),
                        np.array([-1, kap0], dtype=complex))[0]
t_ret = transmission_formula(r_ret, r_ret, kap0 * gap_nm)
assert abs(r_ret / r - 1) < 0.02 and abs(t_ret - 1) < 0.01
eps_static = permittivity(0.0).real
ceiling = eps_static * black

# nonlocality: rough 4 meV width of the transverse optical branch (the
# longitudinal one is several times wider), rough lattice constant 0.44 nm
lattice, branch = 0.44, 4.0
phonon_shift = branch * np.sin(np.pi / 2 * k_star * lattice / (2 * np.pi)) ** 2

r_hot = reflection(permittivity(energy, 2 * damping))
t_hot_damping = line_shape(r_hot, kd_star)

# free carriers: rough density, mass ratio and mobility
density_cm3, mass_ratio, mobility_cm2 = 1e17, 0.4, 300.0
mass = mass_ratio * const.m_e
plasma = const.hbar * np.sqrt(density_cm3 * 1e6 * const.e**2
                              / (const.epsilon_0 * mass)) / mev
scatter = const.hbar * const.e / (mass * mobility_cm2 * 1e-4) / mev
r_doped = reflection(eps - plasma**2 / (energy * (energy + 1j * scatter)))
t_doped = line_shape(r_doped, kd_star)

t_gap = line_shape(r, k_star * (gap_nm + 1))

# residual air, free flight: each molecule carries 2kT (motion) + kT (rotation)
arrival = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, 30)[0]
carried = quad(lambda v: (v * v / 2 + 1) * v * np.exp(-v * v / 2)
               / np.sqrt(2 * np.pi), 0, 30)[0] / arrival
assert np.isclose(arrival, 1 / np.sqrt(2 * np.pi)) and np.isclose(carried, 2)
t_mean = (t_hot + t_cold) / 2
air_mass = 29 * const.atomic_mass
per_pascal = 3 * (t_hot - t_cold) * np.sqrt(const.k / (2 * np.pi * air_mass * t_mean))
equal_torr = flux / per_pascal / const.torr

print(f"eps_inf {eps_inf}, TO {e_to} meV, LO {e_lo} meV, damping {damping} meV")
print(f"gap {gap_nm} nm, photon energy {energy} meV, plates {t_hot} K and {t_cold} K")
print(f"permittivity: real {eps.real:.4f}, imaginary {eps.imag:.4f}")
print(f"r: real {r.real:.4f}, imaginary {r.imag:.4f}")
print(f"|r| = {abs(r):.4f}, phase {np.degrees(np.angle(r)):.2f} deg")
print(f"perfect channel: kd = {kd_star:.4f}, k = {k_star:.4f} 1/nm")
print(f"same wave number: {k_star * 1e7:.3e} 1/cm")
for f in (0.5, 0.75, 1.0, 1.25, 1.5):
    print(f"T from volume sources at {f} k_perfect: "
          f"{transmission_from_sources(eps, eps, f * kd_star):.4f}")
print(f"half-width of peak in kd: {half_width:.4f}")
print(f"half-width in kd with Im eps ten times smaller: {width_low:.4f}")
print(f"largest |r|: {r_top:.3f} at {e_top:.3f} meV")
print(f"largest kd with a perfect frequency: {np.log(r_top):.4f}")
print(f"perfect energies at kd = {kd_fixed}: {perfect[0]:.3f} and {perfect[1]:.3f} meV")
print(f"T at {e_top:.3f} meV and kd = {kd_fixed}: {between:.4f}")
print(f"best T over energy at kd = {kd_beyond:.4f}: {best_beyond:.4f}")
print(f"integral of x T dx at {energy} meV: closed form {channel_integral(r):.5f}, "
      f"volume sources {direct_integral:.5f}")
print(f"total electrostatic heat flux: {flux:.4e} W/m2 = {flux * 1e-4:.3f} W/cm2")
print(f"share of flux between TO and LO energies: {band_share:.4f}")
print(f"black-body flux: {black:.1f} W/m2, ratio {flux / black:.1f}")
print(f"retardation: k c/omega = {k_star / k0:.1f}, |r| becomes {abs(r_ret):.4f}")
print(f"retardation: 1 - T at k_perfect = {1 - t_ret:.2e}")
print(f"static permittivity {eps_static:.3f}, rough ceiling of radiative channels "
      f"{ceiling:.0f} W/m2")
print(f"that ceiling relative to the total flux: {ceiling / flux:.4f}")
print(f"rough lattice constant {lattice} nm, rough transverse optical branch width {branch} meV")
print(f"transverse phonon dispersion shift at k_perfect: {phonon_shift:.2e} meV")
print(f"doubled damping: |r| = {abs(r_hot):.4f}, new perfect kd = "
      f"{np.log(abs(r_hot)):.4f}, T at old k = {t_hot_damping:.4f}")
print(f"carriers: {density_cm3:.0e} 1/cm3, mass {mass_ratio} m_e, "
      f"mobility {mobility_cm2} cm2/(V s)")
print(f"carriers: plasma energy {plasma:.2f} meV, scattering {scatter:.2f} meV")
print(f"carriers: |r| = {abs(r_doped):.4f}, T at old k = {t_doped:.4f}")
print(f"gap wider by 1 nm: T at old k = {t_gap:.4f}")
print(f"depth 1/(2k) of heat release in the plate: {1 / (2 * k_star):.3f} nm")
print(f"air pressure carrying the same heat: {equal_torr:.2f} Torr")
print("no test failed")
```

Output:

```
eps_inf 6.5, TO 99.0 meV, LO 120.0 meV, damping 0.6 meV
gap 20.0 nm, photon energy 117.0 meV, plates 400.0 K and 300.0 K
permittivity: real -1.1862, imaginary 0.1388
r: real 7.9058, imaginary 5.1483
|r| = 9.4344, phase 33.07 deg
perfect channel: kd = 2.2444, k = 0.1122 1/nm
same wave number: 1.122e+06 1/cm
T from volume sources at 0.5 k_perfect: 0.1364
T from volume sources at 0.75 k_perfect: 0.4602
T from volume sources at 1.0 k_perfect: 1.0000
T from volume sources at 1.25 k_perfect: 0.4602
T from volume sources at 1.5 k_perfect: 0.1364
half-width of peak in kd: 0.5217
half-width in kd with Im eps ten times smaller: 0.0680
largest |r|: 15.124 at 117.402 meV
largest kd with a perfect frequency: 2.7163
perfect energies at kd = 1.5: 116.247 and 118.237 meV
T at 117.402 meV and kd = 1.5: 0.2947
best T over energy at kd = 3.2163: 0.7853
integral of x T dx at 117.0 meV: closed form 2.90766, volume sources 2.90766
total electrostatic heat flux: 3.3100e+05 W/m2 = 33.100 W/cm2
share of flux between TO and LO energies: 0.9944
black-body flux: 992.3 W/m2, ratio 333.6
retardation: k c/omega = 189.3, |r| becomes 9.4355
retardation: 1 - T at k_perfect = 8.13e-08
static permittivity 9.550, rough ceiling of radiative channels 9477 W/m2
that ceiling relative to the total flux: 0.0286
rough lattice constant 0.44 nm, rough transverse optical branch width 4.0 meV
transverse phonon dispersion shift at k_perfect: 6.09e-04 meV
doubled damping: |r| = 6.6583, new perfect kd = 1.8959, T at old k = 0.8225
carriers: 1e+17 1/cm3, mass 0.4 m_e, mobility 300.0 cm2/(V s)
carriers: plasma energy 18.57 meV, scattering 9.65 meV
carriers: |r| = 8.7291, T at old k = 0.9765
gap wider by 1 nm: T at old k = 0.9593
depth 1/(2k) of heat release in the plate: 4.456 nm
air pressure carrying the same heat: 22.92 Torr
no test failed
```
